# Negative reversal-curve distributions from positive hysterons coupled by a mean field

**Q:** I saturate a ferroelectric capacitor upward, lower the field to a reversal value $E_r$, raise it again to $E$, and record $P(E_r,E)$. From many such curves I form

$$\rho(E_r,E)=-\frac12\,\frac{\partial^2P}{\partial E_r\,\partial E}.$$

I read this as the population of switching units, yet parts of my map are negative. When is that reading justified?

**A:** It is justified when the units do not influence one another and each switches at fixed, rate-independent fields. Leakage, relaxation during the sweep and drift from one curve to the next lie outside this picture. Let each unit, or hysteron, switch up at a field $\alpha$ and down at a lower field $\beta$. Let $\mu(\alpha,\beta)\ge0$ be their density, normalised to one, and $P_s$ the saturation polarization. I write $r$ and $F$ for the fields the hysterons actually feel at reversal and at measurement.

Lowering the field to $r$ turns down all hysterons with $\beta>r$. Raising it to $F$ turns up again those with $\alpha<F$. The fraction still down is

$$N(r,F)=\int_F^\infty d\alpha\int_r^\alpha d\beta\,\mu(\alpha,\beta),\qquad p(r,F)=P_s\,[1-2N(r,F)].$$

Each derivative acts on a lower limit and brings a minus sign. The two signs cancel, so $\partial^2N/\partial r\,\partial F=\mu(F,r)$. With subscripts for derivatives,

$$p_{rF}=-2P_s\,\mu(F,r),\qquad -\tfrac12\,p_{rF}=P_s\,\mu(F,r)\ge0 .$$

Without coupling, $r=E_r$ and $F=E$, and your map is the population. With coupling, the felt fields differ from the applied ones by an amount that depends on history.

**Q:** Can you show me the damage with as few hysterons as possible?

**A:** Two are enough. Let the felt field be $E+\lambda P$ with $\lambda P_s=+0.15$ MV/cm and $P_s=20$ µC/cm². Hysteron A has thresholds $\pm0.80$ MV/cm and B has $\pm1.30$ MV/cm. Each carries half of $P_s$, so one reversal changes $P$ by 20 µC/cm².

On the way down both are up, and A switches when $E+0.15=-0.80$, at $E=-0.95$ MV/cm. Now $P=0$, so B switches at $E=-1.30$ MV/cm. There are two kinds of return curve:

- For $-1.30<E_r<-0.95$ MV/cm, A alone is down and $P=0$. A returns at $0.80$ MV/cm.
- For $E_r<-1.30$ MV/cm, both are down and $P=-P_s$. A returns when $E-0.15=0.80$, at $0.95$ MV/cm. Then $P=0$ again, and B returns at $1.30$ MV/cm.

Integrating $\rho$ over a small cell gives half the amount by which the jump on the curve with lower $E_r$ exceeds the jump on the curve with higher $E_r$. At $E_r=-0.95$ MV/cm a jump appears at $E=0.80$ MV/cm, with weight $+10$ µC/cm². At $E_r=-1.30$ MV/cm that jump disappears, which gives $-10$ µC/cm² at $E=0.80$ MV/cm. It reappears at $0.95$ MV/cm with $+10$, and B adds $+10$ at $1.30$ MV/cm.

The negative spot therefore records that A's return has moved, not a negative number of hysterons. For $\lambda P_s=-0.15$ MV/cm the return moves from $0.80$ to $0.65$ MV/cm instead, so the positive partner lies below the negative spot.

**Q:** My film has a broad distribution, not two sharp jumps. Does the effect survive?

**A:** It can, and the condition follows from the chain rule. I assume quasistatic switching and a uniform mean field. I also take the up-thresholds to lie in a field range above the down-thresholds, so that no hysteron turns up right at the reversal point. Then

$$P(E_r,E)=p(r,F),\qquad F=E+\lambda P,\qquad r=E_r+\lambda p_d(r),$$

where $p_d(r)=p(r,r)$ is the descending branch. The last relation gives

$$r'\equiv\frac{dr}{dE_r}=\frac{1}{1-\lambda p_d'} .$$

At fixed $E_r$, $P_E=p_F(1+\lambda P_E)$, hence

$$P_E=\frac{p_F}{1-\lambda p_F}.$$

At fixed $E$, the felt field still changes with $E_r$, because $F_{E_r}=\lambda P_{E_r}$. So $P_{E_r}=p_r r'+\lambda p_F P_{E_r}$, and

$$P_{E_r}=\frac{r'p_r}{1-\lambda p_F}.$$

Now differentiate $P_E$ with respect to $E_r$. The derivative of $x/(1-\lambda x)$ is $1/(1-\lambda x)^2$, and $p_F$ changes through both $r$ and $F$:

$$P_{EE_r}=\frac{1}{(1-\lambda p_F)^2}\left[p_{rF}\,r'+p_{FF}\,\frac{\lambda r'p_r}{1-\lambda p_F}\right].$$

Multiplying by $-\tfrac12$ and inserting $p_{rF}=-2P_s\mu$ gives

$$\rho=\frac{P_s\mu-\dfrac{\lambda}{2}\,\dfrac{p_r\,p_{FF}}{1-\lambda p_F}}{(1-\lambda p_F)^2\,(1-\lambda p_d')} .$$

The denominator is positive as long as $\lambda p_F<1$ and $\lambda p_d'<1$. If either fails, the polarization jumps in an avalanche and this smooth formula no longer applies.

**Q:** What does the second term in the numerator mean?

**A:** The factor $p_r=2P_s\int_F^\infty\mu(\alpha,r)\,d\alpha$ is never negative: a higher reversal field leaves fewer hysterons down. A curve with higher $E_r$ therefore has a larger $P$, and for $\lambda>0$ it feels a larger field at the same $E$. Where the curve is convex, $p_{FF}>0$, a larger felt field means a steeper slope. The slope then tends to grow with $E_r$, while the ordinary population term makes it fall. If the first tendency wins, $\rho<0$. For $\lambda<0$ the same argument requires a concave part.

A region that contains no hysterons, $\mu=0$, is the most vulnerable. There any coupling with $\lambda p_rp_{FF}>0$, however weak, makes $\rho$ negative.

**Q:** Put numbers on it for a film like mine.

**A:** Write $\alpha=h_b+h_c$ and $\beta=h_b-h_c$, with coercive field $h_c$ and bias field $h_b$. I take independent Gaussians: $h_c$ has mean 1.00 and spread 0.20 MV/cm, and $h_b$ has mean zero and spread 0.06 MV/cm. With $\lambda P_s=0.15$ MV/cm, $\lambda=0.0075$ in MV/cm per µC/cm². The largest feedback $\lambda\,dp/dF$ is 0.573, so there is no avalanche.

The most negative point found is at $E_r=-1.055$, $E=0.839$ MV/cm, where $r=-1.12$ and $F=0.84$ MV/cm. There $p_r=64.03$, $p_F=56.20$ and $p_d'=64.79$ µC/cm² per MV/cm, and $p_{FF}=191.8$ µC/cm² per (MV/cm)². In the last unit,

$$-\frac{0.0075}{2}\,\frac{64.03\times191.8}{1-0.0075\times56.20}=-79.6,\qquad P_s\mu=8.7 .$$

The numerator is $-70.9$. The denominator is $0.5785^2\times0.514=0.172$, so $\rho\approx-412$. For comparison, the true population $P_s\mu$ peaks at 133. Finite differences of the self-consistent polarization give the same $-412$.

A cell of $0.1\times0.1$ MV/cm centred on this point holds $-0.523$ µC/cm², an average density of only $-52$, because it also takes in strongly positive values beside the dip. One million explicit hysterons of equal positive weight also give $-0.523$ µC/cm² for this cell, and $+0.283$ µC/cm² when the coupling is switched off. Coarse field steps will therefore hide much of the depth, by an amount that depends on where the cells fall: a cell of the same size with lower edges at $E_r=-1.125$, $E=0.75$ MV/cm holds about $-2.2$ µC/cm².

**Q:** If part of the map is negative, has polarization gone missing?

**A:** No. Integrate $\rho$ over all $E>E_r$, doing $E$ first:

$$\iint\rho\,dE\,dE_r=-\frac12\int dE_r\,\Big[P_{E_r}\Big]_{E=E_r}^{E=\infty}.$$

At the upper limit the film is saturated and $P_{E_r}=0$. At the lower limit $p_F=0$, since no hysteron turns up there, and $P_{E_r}=r'p_d'$ is the slope of the descending branch. The integral is half the total change along that branch, $\tfrac12[P_s-(-P_s)]=P_s$.

In the example the total is 20.0 µC/cm², with $-11.3$ in negative regions and hence $+31.3$ in positive ones. The positive part of the map is thus not a population either.

**Q:** Does a coupling of the opposite sign do the same?

**A:** For this population it does, but far more weakly. With $\lambda P_s=-0.15$ MV/cm and everything else fixed, the lowest point found is at $E_r=-1.585$, $E=1.190$ MV/cm. The curvature there is negative, $-180.4$, and the numerator is $1.42-3.72=-2.30$. The denominator is now larger than one, 2.34, so $\rho=-0.98$ µC/cm² per (MV/cm)². The negative regions hold only $-0.046$ µC/cm².

Two things reduce the effect. Negative feedback enlarges the denominator. Also, near the centre of the distribution the concave part of the curve coincides with a dense population, whose positive term outweighs the coupling term. Negative values are left only in the outer tail of the down-thresholds, where $p_r$ is small: 8.2 at this point instead of 64.0.

The negative values can even disappear. Suppose the thresholds are independent, $\mu=f(\alpha)g(\beta)$. Define $S=\int_F^\infty f\,d\alpha$, $D=\int_r^\infty g\,d\beta$ and $\kappa=2\lambda P_sD$. Then $p_r=2P_sgS$, $p_F=2P_sfD$ and $p_{FF}=2P_sf'D$, and the numerator of $\rho$ becomes

$$P_sg\left[f-\frac{\kappa Sf'}{1-\kappa f}\right]=\frac{P_sg}{1-\kappa f}\left[f-\kappa\,(f^2+Sf')\right].$$

So, where $f$ and $g$ are nonzero, $\rho<0$ requires $\kappa(f+Sf'/f)>1$.

If $f$ is log-concave, as a Gaussian is, $f'/f$ does not increase with field. Then $f'(x)\le f(x)f'(F)/f(F)$ for $x>F$. Integrating from $F$ to infinity gives $-f(F)\le Sf'(F)/f(F)$, that is, $f^2+Sf'\ge0$. With $\lambda<0$, $\kappa$ is negative and $\rho$ cannot be.

For both spreads equal to 0.15 MV/cm, which makes the Gaussian thresholds independent, the map indeed has no negative value for $\lambda P_s=-0.15$ MV/cm. For $+0.15$ MV/cm it reaches $-35.5$ µC/cm² per (MV/cm)². A map without negative regions therefore does not prove that coupling is absent.

**Q:** Can I recover the true population from my curves?

**A:** Within the mean-field model, yes, if you know $\lambda$. First subtract the linear dielectric charge and centre the saturated loop, so that $P$ is the switching polarization alone. Then plot the data against $F=E+\lambda P$ and $r=E_r+\lambda P(E_r,E_r)$, and take $-\tfrac12$ times the mixed derivative in these variables. By the first calculation the result is $P_s\mu$.

I tried this on simulated curves with $\lambda P_s=+0.15$ MV/cm, for a $0.1\times0.1$ MV/cm cell around $r=-1.12$, $F=0.84$ MV/cm. The replotted data give 0.109 µC/cm² and the actual population is 0.108 µC/cm². Requiring a nonnegative result helps to reject wrong values of $\lambda$, but it need not single out the right one. Replotting with a trial value $\lambda'$ leaves a residual coupling $\lambda-\lambda'$, and for this population the test is one-sided: a residual of $+0.05$ MV/cm at saturation leaves about $-2$ µC/cm² of negative weight, while a residual of $-0.05$ MV/cm leaves only about $-0.01$.

**Q:** How far should I trust this for a real capacitor?

**A:** The polarization and coercive field are rough values for a 10 nm ferroelectric memory capacitor; the spreads and the coupling are chosen. The assumption most at risk is the uniform mean field, since real grains feel their own neighbours. I put one set of hysterons on a square lattice with four neighbours each, keeping $\lambda P_s=+0.15$ MV/cm. On a fixed mesh of $0.1\times0.1$ MV/cm cells, the most negative cell weakens from $-1.98$ to $-0.74$ µC/cm² (the last digits shift by 0.01 to 0.02 with the random sample). A possible reason, which I did not test separately, is the scatter of the neighbour field, 0.075 MV/cm for random orientations, which exceeds the bias spread. Replotting with a single $\lambda$ is then unreliable: on such a lattice it can misjudge the population of a cell by more than a factor of two.

Grain number matters too. For $10^4$ grains, a device of 1 µm × 1 µm with 10 nm grains, the cell that held $-0.523$ µC/cm² scatters by roughly 0.25 to 0.3 µC/cm² between devices. Thermal activation matters as well. Suppose the field lowers the switching barrier of a nucleus of volume $V$ by $2P_sVE$. A tenfold faster sweep then needs a barrier lower by about $k_BT\ln10$, so thresholds shift by $k_BT\ln10/(2P_sV)$ per decade of sweep rate. With an assumed nucleus of $V=10$ nm³ at 300 K this is 0.024 MV/cm, about a sixth of the coupling field. A field of 2 MV/cm, which saturates nearly all hysterons, is half of a rough breakdown field of 4 MV/cm.

**Q:** And where would $\lambda$ come from?

**A:** A non-switching layer at the electrode gives a negative one. Let it have thickness $d$ within a total $T$, and the same permittivity $\epsilon$ as the film. The voltage condition is $(T-d)E_f+dE_d=TE$, and, if no trapped charge sits at the interface, continuity of the displacement gives $\epsilon_0\epsilon(E_d-E_f)=P$. Eliminating $E_d$,

$$E_f=E-\frac{d}{\epsilon_0\epsilon T}\,P .$$

For $\epsilon=30$ and $T=10$ nm, $\lambda P_s=-0.15$ MV/cm needs only $d=0.20$ nm. This is less than a unit cell, so $d$ is to be read as an effective thickness. The electrode charge is $\epsilon_0\epsilon E_d=\epsilon_0\epsilon E+P(1-d/T)$. Its linear part does not depend on $E_r$ and drops out of $\rho$; the switching part is scaled by 0.98.

Such a layer alone would give the weak negative regions of the $\lambda<0$ case. Within this model, for this population and a coupling of this size, strong ones point to a net coupling that favours parallel polarization, whose origin the model does not supply. The full set of values is in the numerical output below.

## Numbers as computed

```
Saturation polarization Ps = 20.0 uC/cm2
Mean coercive field = 1.00 MV/cm
Spread of coercive field = 0.20, of bias = 0.06 MV/cm
Mean field at saturation |lam*Ps| = 0.15 MV/cm
Two relays: A at +-0.80, B at +-1.30 MV/cm
 lam*Ps=+0.15: spots at E = 0.80, 0.95, 1.30 MV/cm
  Er=-0.95 MV/cm: weights +10, +0, +0 uC/cm2
  Er=-1.30 MV/cm: weights -10, +10, +10 uC/cm2
 lam*Ps=-0.15: spots at E = 0.65, 0.80, 1.30 MV/cm
  Er=-0.65 MV/cm: weights +0, +10, +0 uC/cm2
  Er=-1.30 MV/cm: weights +10, -10, +10 uC/cm2
Largest feedback lam*dp/dF = 0.573 (below 1)
Peak of Ps*mu = 132.6 uC/cm2/(MV/cm)^2
Plain-difference error ratio on halving the step: 4.005
lam*Ps = +0.15 MV/cm: most negative point
  applied Er=-1.055, E=0.839 MV/cm
  internal r=-1.12, F=0.84 MV/cm
  p_r=64.03, p_F=56.20, p_d'=64.79 uC/cm2/(MV/cm)
  p_FF=191.8 uC/cm2/(MV/cm)^2
  Ps*mu=8.674, coupling term=-79.587 uC/cm2/(MV/cm)^2
  rho: formula -412.195, differences -412.195 uC/cm2/(MV/cm)^2
  0.1 x 0.1 MV/cm cell: formula -0.5230, relays -0.5232 uC/cm2
  same cell without coupling: 0.2833 uC/cm2
  total weight 20.000, negative part -11.2596 uC/cm2
lam*Ps = -0.15 MV/cm: most negative point
  applied Er=-1.585, E=1.190 MV/cm
  internal r=-1.44, F=1.12 MV/cm
  p_r=8.17, p_F=64.69, p_d'=8.30 uC/cm2/(MV/cm)
  p_FF=-180.4 uC/cm2/(MV/cm)^2
  Ps*mu=1.422, coupling term=-3.721 uC/cm2/(MV/cm)^2
  rho: formula -0.981, differences -0.981 uC/cm2/(MV/cm)^2
  0.1 x 0.1 MV/cm cell: formula -0.0085, relays -0.0086 uC/cm2
  same cell without coupling: 0.0015 uC/cm2
  total weight 20.000, negative part -0.0463 uC/cm2
Replotted cell at r=-1.12, F=0.84 MV/cm: 0.1088 uC/cm2
  true population in that cell: 0.1083 uC/cm2
Independent thresholds (both spreads 0.15 MV/cm):
  minimum rho: -35.54 for lam>0, +9.0e-13 for lam<0, uC/cm2/(MV/cm)^2
  lam>0, r=-1.1: rho changes sign at F=0.799 MV/cm
Most negative 0.1 x 0.1 MV/cm cell of a fixed mesh, lam>0:
  mean field: -1.983 uC/cm2 at Er=-1.05, E=0.75 MV/cm
  four neighbours: -0.740 uC/cm2 at Er=-1.15, E=0.85 MV/cm
  neighbour-field spread at P=0, random: 0.075 MV/cm
10000 grains, lam>0 cell: mean -0.552, device scatter 0.283 uC/cm2
Thermal shift at 300 K, 10 nm3 nucleus: 0.0238 MV/cm per decade of rate
Largest field 2.0 MV/cm, rough breakdown 4.0 MV/cm, ratio 0.50
Hysterons not saturated there, lam<0: 2.3e-05 (fraction)
Layer giving lam*Ps=-0.15 MV/cm: 0.199 nm of 10 nm, permittivity 30
  switching charge scaled by 0.980; linear charge at 2.0 MV/cm: 5.31 uC/cm2
```
